# Exact Spanning Probability of a Narrow Oxide Lattice from a Transfer Matrix: test program

```python
"""
Result under test: the probability that random defects connect the two
electrodes of a narrow oxide follows exactly from a transfer matrix whose
states record how the defects of one cross-section are connected.

Symbols: layers = cells across the oxide thickness, width = cells across the
strip, length = cells along the strip, p = probability that a cell is defective,
q = 1 - p. Defects are connected through shared faces. Survival means that no
defect cluster touches both electrodes.
State labels: 0 sound cell, 1 joined to cathode, 2 joined to anode,
3 and above floating clusters.
"""
import itertools
from math import comb, log, sqrt
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import LinearOperator, eigs


def add_cell(state, place, layers, defective):
    """Replace one frontier cell; return None if the electrodes get connected."""
    cells = list(state)
    if defective:
        layer = place % layers
        touching = {cells[place]}
        if layer > 0:
            touching.add(cells[place - 1])
        if place >= layers:
            touching.add(cells[place - layers])
        if layer == 0:
            touching.add(1)
        if layer == layers - 1:
            touching.add(2)
        touching.discard(0)
        if 1 in touching and 2 in touching:
            return None
        merged = min(touching) if touching else 99
        cells = [merged if v in touching else v for v in cells]
        cells[place] = merged
    else:
        cells[place] = 0
    names = {0: 0, 1: 1, 2: 2}
    for v in cells:
        if v not in names:
            names[v] = len(names)
    return tuple(names[v] for v in cells)


def build_tables(layers, width):
    """Sparse update matrices (sound, defective) for every cell of a slice."""
    size = layers * width
    states = [[] for _ in range(size)]
    index = [{} for _ in range(size)]
    links = [([], []) for _ in range(size)]
    done = [0] * size
    start = (0,) * size
    states[0].append(start)
    index[0][start] = 0
    while any(done[c] < len(states[c]) for c in range(size)):
        for c in range(size):
            following = (c + 1) % size
            while done[c] < len(states[c]):
                state = states[c][done[c]]
                for defective in (0, 1):
                    new = add_cell(state, c, layers, defective)
                    if new is None:
                        continue
                    if new not in index[following]:
                        index[following][new] = len(states[following])
                        states[following].append(new)
                    links[c][defective].append((index[following][new], done[c]))
                done[c] += 1
    tables = []
    for c in range(size):
        shape = (len(states[(c + 1) % size]), len(states[c]))
        pair = []
        for entries in links[c]:
            array = np.array(entries, dtype=np.int64).reshape(-1, 2)
            ones = np.ones(len(array), dtype=np.int64)
            pair.append(csr_matrix((ones, (array[:, 0], array[:, 1])), shape=shape))
        tables.append(tuple(pair))
    return tables


def weighted_steps(tables, p):
    return [((1 - p) * sound + p * defect).tocsr() for sound, defect in tables]


def survival(tables, p, length):
    """Survival probabilities for strips of 1, 2, ..., length slices."""
    steps = weighted_steps(tables, p)
    vector = np.zeros(steps[0].shape[1])
    vector[0] = 1.0
    values = []
    for _ in range(length):
        for step in steps:
            vector = step @ vector
        values.append(vector.sum())
    return np.array(values)


def surviving_counts(tables, length, max_defects):
    """Integer number of non-spanning configurations for each defect number."""
    vector = np.zeros((tables[0][0].shape[1], max_defects + 1), dtype=np.int64)
    vector[0, 0] = 1
    for _ in range(length):
        for sound, defect in tables:
            new = sound @ vector
            new[:, 1:] += (defect @ vector)[:, :-1]
            vector = new
    return [int(v) for v in vector.sum(axis=0)]


def hazard(tables, p):
    """Decay rate of survival per slice, from two long strips."""
    values = survival(tables, p, 24)
    return -log(values[-1] / values[-2])


ALL_CONTACTS = [o for o in itertools.product((-1, 0, 1), repeat=3) if any(o)]
FACE_CONTACTS = [o for o in ALL_CONTACTS if sum(map(abs, o)) == 1]


def shifted(padded, offset, shape):
    a, b, c = (1 + d for d in offset)
    return padded[a:a + shape[0], b:b + shape[1], c:c + shape[2]]


def spans(defects, contacts):
    """Flood fill from the cathode; axes are layer, width, length, sample."""
    shape = defects.shape
    padded = np.zeros((shape[0] + 2, shape[1] + 2, shape[2] + 2, shape[3]), bool)
    reached = padded[1:-1, 1:-1, 1:-1]
    reached[0] = defects[0]
    previous, current = -1, np.count_nonzero(reached)
    while current != previous:
        grown = reached.copy()
        for offset in contacts:
            grown |= shifted(padded, offset, shape)
        reached[...] = grown & defects
        previous, current = current, np.count_nonzero(reached)
    return reached[-1].any(axis=(0, 1))


def enumerated_counts(layers, width, length):
    """Non-spanning configurations by inspection of every configuration."""
    cells = layers * width * length
    counts = np.zeros(cells + 1, dtype=np.int64)
    block = min(2**cells, 2**17)
    for first in range(0, 2**cells, block):
        codes = np.arange(first, first + block)
        bits = np.array([(codes >> i) & 1 for i in range(cells)], dtype=bool)
        safe = ~spans(bits.reshape(layers, width, length, block), FACE_CONTACTS)
        counts += np.bincount(bits.sum(axis=0)[safe], minlength=cells + 1)
    return [int(v) for v in counts]


# ---- Tests of the state algorithm against complete enumeration ----
enumerated_total = 0
for layers, width, length in [(3, 2, 3), (4, 2, 2), (4, 1, 5), (3, 3, 2)]:
    cells = layers * width * length
    exact = surviving_counts(build_tables(layers, width), length, cells)
    assert exact == enumerated_counts(layers, width, length)
    enumerated_total += 2**cells
    # Low-density coefficients from straight and once-bent paths.
    spanning = [comb(cells, k) - exact[k] for k in range(layers + 2)]
    pairs = length * (width - 1) + width * (length - 1)
    assert all(v == 0 for v in spanning[:layers])
    assert spanning[layers] == width * length
    second = spanning[layers + 1] - (cells - layers) * spanning[layers]
    assert second == 2 * (layers - 2) * pairs

# ---- Two-layer oxide: only full columns can connect the electrodes ----
two_layer = survival(build_tables(2, 3), 0.23, 9)
assert np.allclose(two_layer, (1 - 0.23**2) ** (3 * np.arange(1, 10)), rtol=1e-12)

# ---- Three-layer strip, one cell wide: renewal over middle-layer runs ----
tables_by_width = {w: build_tables(3, w) for w in (1, 2, 3, 4)}
for p in (0.1, 0.35, 0.6):
    q = 1 - p
    safe_run = [2 * q**s - q**(2 * s) for s in range(31)]
    renewal = [1.0]
    for size in range(1, 31):
        total = sum(p**s * q * safe_run[s] * renewal[size - 1 - s]
                    for s in range(size))
        renewal.append(total + p**size * safe_run[size])
    assert np.allclose(survival(tables_by_width[1], p, 30), renewal[1:], rtol=1e-11)
    trace = q * (1 + p + p * q)
    product = p * q**2 * (1 - p - p**2)
    root = (trace + sqrt(trace**2 - 4 * product)) / 2
    long_strip = survival(tables_by_width[1], p, 80)
    assert abs(long_strip[-1] / long_strip[-2] - root) < 1e-10

# ---- Worked example: a strip of thin SiO2 gate oxide, rough typical values ----
cell_nm, layers, width, length = 1.0, 3, 4, 60
field_MV_cm, barrier_eV, mass_ratio, growth_exponent = 10.0, 3.1, 0.4, 0.4
gate_side_nm, spawn_probability = 100.0, 0.2
columns, cells = width * length, layers * width * length
pairs = length * (width - 1) + width * (length - 1)
strip = tables_by_width[width]
density_unit = 1 / (cell_nm * 1e-7) ** 3


def failure(p):
    return 1 - survival(strip, p, length)[-1]


def occupancy_slope(p, step=1e-3):
    """Logarithmic slope of -ln(survival) against occupancy."""
    high, low = (log(-log(survival(strip, p * np.exp(s), length)[-1]))
                 for s in (step, -step))
    return (high - low) / (2 * step)


counts = surviving_counts(strip, length, layers + 1)
straight_paths = comb(cells, layers) - counts[layers]
bent_paths = (comb(cells, layers + 1) - counts[layers + 1]
              - (cells - layers) * straight_paths)
assert straight_paths == columns and bent_paths == 2 * (layers - 2) * pairs
low_p = 0.002
assert abs(occupancy_slope(low_p) - layers - low_p * bent_paths / columns) < 5e-4

p_median = brentq(lambda p: failure(p) - 0.5, 0.03, 0.3, xtol=1e-10)
p_one_percent = brentq(lambda p: failure(p) - 0.01, 0.005, 0.2, xtol=1e-10)
p_median_columns = (1 - 0.5 ** (1 / columns)) ** (1 / layers)
failure_columns = 1 - (1 - p_median**layers) ** columns
slope_median, slope_early = occupancy_slope(p_median), occupancy_slope(p_one_percent)
assert p_median < p_median_columns and slope_median > layers

# ---- Random defect maps against the exact probability ----
rng = np.random.default_rng(20240)
samples, block = 20000, 4000
shape = (layers, width, length, block)
comparison = []
for p in (0.08, 0.10, p_median):
    broken = sum(int(spans(rng.random(shape) < p, FACE_CONTACTS).sum())
                 for _ in range(samples // block))
    expected = failure(p)
    error = sqrt(expected * (1 - expected) / samples)
    assert abs(broken / samples - expected) < 4 * error
    comparison.append((p, expected, broken / samples, error))

# ---- Length scaling from the leading eigenvalue ----
steps = weighted_steps(strip, p_median)


def apply_slice(vector):
    vector = np.asarray(vector).ravel()
    for step in steps:
        vector = step @ vector
    return vector


dimension = steps[0].shape[1]
operator = LinearOperator((dimension, dimension), matvec=apply_slice, dtype=float)
eigenvalue = eigs(operator, k=1, which="LM", v0=np.ones(dimension),
                  return_eigenvectors=False)[0]
assert abs(eigenvalue.imag) < 1e-10
eigenvalue = eigenvalue.real
profile = survival(strip, p_median, length)
assert abs(profile[-1] / profile[-2] - eigenvalue) < 1e-10
end_factor = profile[-1] / eigenvalue**length
rates = {w: hazard(tables_by_width[w], p_median) for w in tables_by_width}
film_rate = rates[4] - rates[3]
assert abs(film_rate / (rates[3] - rates[2]) - 1) < 0.03

gate_columns = (gate_side_nm / cell_nm) ** 2
p_gate = brentq(lambda p: gate_columns * (hazard(tables_by_width[4], p)
                                          - hazard(tables_by_width[3], p)) - log(2),
                0.01, 0.1, xtol=1e-9)

# ---- Neglected effect: contact through edges and corners ----
field_of_draws = rng.random(shape)


def simulated_median(contacts):
    low, high = 0.005, 0.3
    for _ in range(12):
        middle = (low + high) / 2
        if spans(field_of_draws < middle, contacts).mean() < 0.5:
            low = middle
        else:
            high = middle
    return (low + high) / 2


p_median_faces = simulated_median(FACE_CONTACTS)
failure_gradient = (failure(p_median + 1e-4) - failure(p_median - 1e-4)) / 2e-4
median_error = 0.5 / sqrt(block) / failure_gradient
assert abs(p_median_faces - p_median) < 4 * median_error + 1e-4
p_median_all = simulated_median(ALL_CONTACTS)
assert p_median_all < p_median_faces

# ---- Neglected effect: clustered generation at the same mean density ----
each = spawn_probability / 6
seed_p = brentq(lambda s: 1 - (1 - s) * (1 - s * each) ** 6 - p_median, 0, p_median)
clustered_broken, clustered_density = 0, 0.0
for _ in range(samples // block):
    seeds = rng.random((layers + 2, width + 2, length + 2, block)) < seed_p
    defects = seeds[1:-1, 1:-1, 1:-1].copy()
    for offset in FACE_CONTACTS:
        defects |= shifted(seeds, offset, shape) & (rng.random(shape) < each)
    clustered_density += defects.mean() * block / samples
    clustered_broken += int(spans(defects, FACE_CONTACTS).sum())
clustered_failure = clustered_broken / samples
assert abs(clustered_density - p_median) < 1e-3
assert clustered_failure > 0.5 + 4 * 0.5 / sqrt(samples)

# ---- Neglected effect: tunnelling through gaps and through the intact film ----
thickness_nm = layers * cell_nm
drop_eV_nm = field_MV_cm * 0.1
wave_factor = (sqrt(2 * mass_ratio * constants.m_e * constants.e)
               / constants.hbar * 1e-9)


def transmission(start_nm, end_nm):
    top, bottom = (barrier_eV - drop_eV_nm * x for x in (start_nm, end_nm))
    exponent = 4 * wave_factor / (3 * drop_eV_nm) * (top**1.5 - bottom**1.5)
    direct = 2 * wave_factor * quad(
        lambda x: sqrt(barrier_eV - drop_eV_nm * x), start_nm, end_nm)[0]
    assert abs(exponent - direct) < 1e-6 * direct
    return np.exp(-exponent)


gap_transmission = transmission(thickness_nm - cell_nm, thickness_nm)
film_transmission = transmission(0.0, thickness_nm)
chain_failure = 1 - survival(build_tables(2, width), p_median, length)[-1]
p_chain = sqrt(1 - 0.5 ** (1 / columns))
assert abs(survival(build_tables(2, width), p_chain, length)[-1] - 0.5) < 1e-10

# ---- Printed results ----
print(f"configurations enumerated in tests: {enumerated_total}")
print(f"oxide thickness: {thickness_nm:.1f} nm; cell edge: {cell_nm:.1f} nm")
print(f"strip width: {width * cell_nm:.0f} nm; length: {length * cell_nm:.0f} nm")
print(f"cells: {cells}; columns: {columns}; neighbouring column pairs: {pairs}")
for w, tables in tables_by_width.items():
    print(f"connectivity states between slices, width {w} cells: {tables[0][0].shape[1]}")
print(f"coefficient of p^3: {straight_paths}; of p^4: {bent_paths}")
print(f"random maps per occupancy: {samples}")
for p, expected, observed, error in comparison:
    print(f"p = {p:.5f}: exact P = {expected:.5f}, simulated P = {observed:.5f}, "
          f"standard error = {error:.5f}")
print(f"median occupancy, exact: {p_median:.5f}")
print(f"median density of defective cells: {p_median * density_unit:.3e} cm^-3")
print(f"median occupancy, straight columns only: {p_median_columns:.5f}")
print(f"straight-column P at exact median: {failure_columns:.4f}")
print(f"occupancy at 1 percent breakdown: {p_one_percent:.5f}")
print(f"occupancy slope at 1 percent: {slope_early:.4f}; at median: {slope_median:.4f}")
print(f"generation exponent alpha: {growth_exponent:.2f}")
print(f"Weibull slope at 1 percent: {growth_exponent * slope_early:.4f}")
print(f"Weibull slope at median: {growth_exponent * slope_median:.4f}")
print(f"time ratio, median to 1 percent: "
      f"{(p_median / p_one_percent) ** (1 / growth_exponent):.2f}")
print(f"leading eigenvalue at median: {eigenvalue:.8f}; end factor A: {end_factor:.6f}")
for w, rate in rates.items():
    print(f"hazard per slice, width {w} cells: {rate:.6e}")
print(f"hazard per column, strip: {rates[4] / 4:.6e}; wide film: {film_rate:.6e}")
print(f"wide-film to strip hazard ratio: {film_rate / (rates[4] / 4):.4f}")
print(f"gate side: {gate_side_nm:.0f} nm; gate median occupancy: {p_gate:.5f}")
print(f"gate median density of defective cells: {p_gate * density_unit:.3e} cm^-3")
print(f"median time ratio, strip to gate: "
      f"{(p_median / p_gate) ** (1 / growth_exponent):.2f}")
print(f"simulated median occupancy, face contacts: {p_median_faces:.4f}")
print(f"standard error of that median: {median_error:.4f}; maps: {block}")
print(f"simulated median occupancy, edge and corner contacts: {p_median_all:.4f}")
print(f"mean spawned neighbours per seed: {spawn_probability:.2f}")
print(f"clustered defects: occupancy {clustered_density:.5f}, P = {clustered_failure:.4f}")
print(f"field: {field_MV_cm:.1f} MV/cm; barrier: {barrier_eV:.1f} eV; "
      f"mass: {mass_ratio:.2f} m_e")
print(f"WKB transmission, last cell at anode, uniform field: {gap_transmission:.2e}")
print(f"WKB transmission, intact film: {film_transmission:.2e}")
print(f"intact-film transmission summed over columns: {columns * film_transmission:.2e}")
print(f"P of two-layer chain from cathode at median: {chain_failure:.4f}")
print(f"median occupancy for two-layer chain: {p_chain:.5f}")
print("finished without a failed check")
```

Running it gives:

```
configurations enumerated in tests: 1638400
oxide thickness: 3.0 nm; cell edge: 1.0 nm
strip width: 4 nm; length: 60 nm
cells: 720; columns: 240; neighbouring column pairs: 416
connectivity states between slices, width 1 cells: 9
connectivity states between slices, width 2 cells: 65
connectivity states between slices, width 3 cells: 497
connectivity states between slices, width 4 cells: 3753
coefficient of p^3: 240; of p^4: 832
random maps per occupancy: 20000
p = 0.08000: exact P = 0.14505, simulated P = 0.14715, standard error = 0.00249
p = 0.10000: exact P = 0.27469, simulated P = 0.27355, standard error = 0.00316
p = 0.12685: exact P = 0.50000, simulated P = 0.50320, standard error = 0.00354
median occupancy, exact: 0.12685
median density of defective cells: 1.269e+20 cm^-3
median occupancy, straight columns only: 0.14234
straight-column P at exact median: 0.3876
occupancy at 1 percent breakdown: 0.03347
occupancy slope at 1 percent: 3.1049; at median: 3.2403
generation exponent alpha: 0.40
Weibull slope at 1 percent: 1.2420
Weibull slope at median: 1.2961
time ratio, median to 1 percent: 27.97
leading eigenvalue at median: 0.98847505; end factor A: 1.002368
hazard per slice, width 1 cells: 2.475746e-03
hazard per slice, width 2 cells: 5.482162e-03
hazard per slice, width 3 cells: 8.535000e-03
hazard per slice, width 4 cells: 1.159188e-02
hazard per column, strip: 2.897970e-03; wide film: 3.056879e-03
wide-film to strip hazard ratio: 1.0548
gate side: 100 nm; gate median occupancy: 0.03909
gate median density of defective cells: 3.909e+19 cm^-3
median time ratio, strip to gate: 18.97
simulated median occupancy, face contacts: 0.1258
standard error of that median: 0.0009; maps: 4000
simulated median occupancy, edge and corner contacts: 0.0405
mean spawned neighbours per seed: 0.20
clustered defects: occupancy 0.12687, P = 0.7116
field: 10.0 MV/cm; barrier: 3.1 eV; mass: 0.40 m_e
WKB transmission, last cell at anode, uniform field: 7.85e-03
WKB transmission, intact film: 6.58e-11
intact-film transmission summed over columns: 1.58e-08
P of two-layer chain from cathode at median: 0.9796
median occupancy for two-layer chain: 0.05370
finished without a failed check
```
